# Internal field and barrier heights in a metal-semiconductor supercell with unequal contacts: a program that tests the result

```python
"""
Result under test, to first order in the slope: in a periodic metal/insulator
cell with unequal contacts A, B
    slope = (Phi_B - Phi_A) / (L + delta_A + delta_B)
    X_A = Phi_A + slope*delta_A,    X_B = Phi_B - slope*delta_B
slope    dE_C/dz inside the insulator (eV/nm); electric field = slope/e
Phi      electron barrier E_C - E_F of a single contact at zero field (eV)
X        band edge extrapolated to the nominal contact plane (eV)
delta    response length of a contact (nm);  L  insulator thickness (nm)
Model: atomic planes, one orbital per plane and cell, self-consistent Hartree
potential, Fermi level at zero. 'c' = cation plane (empty level), 'a' = anion
plane (filled level). Contact A is metal|c, contact B is metal|a.
Barriers are not inputs; they follow from the bare levels and the
self-consistent charge transfer.
"""
import numpy as np
from scipy.special import expit
from scipy.constants import e, epsilon_0, k as k_B, hbar, m_e

LATTICE = 0.39                 # nm
STEP = LATTICE / 2             # nm between planes
GAP = 3.2                      # eV, self-consistent bulk gap
E_CATION = 1.2                 # eV, bare cation level above metal level
T_INS, T_METAL, T_CONTACT = 0.8, 1.5, 0.7    # eV, hopping between planes
HALF_WIDTH = 3.0               # eV, in-plane metal band half-width
KT = 0.06                      # eV, electronic smearing
N_METAL = 12                   # metal planes
EPS_METAL, EPS_CONTACT = 1.0, 2.0
SKIP = 5                       # insulator planes left out at each end of a fit
# potential step (V) between planes for one electron per cell at permittivity 1
VOLT = e * STEP * 1e-9 / (epsilon_0 * (LATTICE * 1e-9) ** 2)

# quadrature over a semicircular distribution of in-plane metal energies
N_Q = 40
angle = np.arange(1, N_Q + 1) * np.pi / (N_Q + 1)
E_PAR = HALF_WIDTH * np.cos(angle)
W_PAR = 2 / (N_Q + 1) * np.sin(angle) ** 2


def bulk(eps):
    """Bulk insulator: potential difference cation-anion, and E_C - mean u."""
    x = (np.arange(400) + 0.5) * np.pi / 400
    root = np.sqrt(GAP ** 2 / 4 + 4 * T_INS ** 2 * np.cos(x) ** 2)
    n_cation = np.mean(1 - GAP / 2 / root)
    du = VOLT * n_cation / (2 * eps)
    return du, E_CATION + du / 2


def solve_cell(planes, eps, sheet=0.0, start=None):
    """Newton solution of the Hartree problem; sheet = extra electrons at centre."""
    m = len(planes)
    n = N_METAL + m
    metal = np.arange(n) < N_METAL
    du, _ = bulk(eps)
    e_anion = E_CATION - (GAP - du)
    level = np.zeros(n)
    nuclear = np.ones(n)
    for j, kind in enumerate(planes):
        level[N_METAL + j] = E_CATION if kind == 'c' else e_anion
        nuclear[N_METAL + j] = 0.0 if kind == 'c' else 2.0
    h0 = np.diag(level)
    lap = np.zeros((n, n))
    for i in range(n):
        j = (i + 1) % n
        if metal[i] and metal[j]:
            t, ep = T_METAL, EPS_METAL
        elif metal[i] or metal[j]:
            t, ep = T_CONTACT, EPS_CONTACT
        else:
            t, ep = T_INS, eps
        h0[i, j] = h0[j, i] = -t
        c = ep / VOLT
        lap[i, i] += c
        lap[j, j] += c
        lap[i, j] -= c
        lap[j, i] -= c
    extra = np.zeros(n)
    extra[N_METAL + m // 2] = sheet
    u = np.zeros(n) if start is None else start.copy()
    for _ in range(60):
        ham = (h0 + np.diag(u))[None] + E_PAR[:, None, None] * np.diag(metal * 1.0)
        en, vec = np.linalg.eigh(ham)
        occ = expit(-en / KT)
        dens = np.zeros(n)
        ldos = np.zeros(n)
        chi = np.zeros((n, n))
        for w, ei, v, f in zip(W_PAR, en, vec, occ):
            slope_f = f * (1 - f) / KT
            dens += 2 * w * (v ** 2 @ f)
            ldos += 2 * w * (v ** 2 @ slope_f)
            de = ei[:, None] - ei[None, :]
            close = np.abs(de) < 1e-7
            ratio = np.where(close, -slope_f[:, None],
                             (f[:, None] - f[None, :]) / np.where(close, 1.0, de))
            pair = (v[:, :, None] * v[:, None, :]).reshape(n, n * n)
            chi += 2 * w * (pair * ratio.ravel()) @ pair.T
        residual = lap @ u - dens + nuclear - extra
        step = np.linalg.solve(lap - chi, -residual)
        biggest = np.max(np.abs(step))
        u = u + step * min(1.0, 0.5 / biggest) if biggest > 0 else u
        if biggest < 1e-8:
            return u, ldos
    raise RuntimeError("Hartree iteration did not converge")


def smooth(u):
    """Macroscopic average over planes; entry j belongs to plane j+1."""
    return (u[:-2] + 2 * u[1:-1] + u[2:]) / 4


def line(profile, first, last):
    """Straight line through averaged planes first..last: slope, value at z=0."""
    j = np.arange(first, last + 1)
    return np.polyfit((j + 0.5) * STEP, profile[j - 1], 1)


def asymmetric(cells, eps):
    """Slope, both extrapolated edges and thickness of a whole-cell slab."""
    u, ldos = solve_cell('ca' * cells, eps)
    m = 2 * cells
    s, x_a = line(smooth(u[N_METAL:]) + bulk(eps)[1], SKIP, m - 1 - SKIP)
    length = m * STEP
    return dict(s=s, XA=x_a, XB=x_a + s * length, L=length, u=u, ldos=ldos)


def single_contact(first, eps, respond=True):
    """Zero-field barrier, response length, permittivity from equal contacts."""
    other = 'a' if first == 'c' else 'c'
    planes = (first + other) * 12 + first
    u0, _ = solve_cell(planes, eps)
    ins = u0[N_METAL:]
    du, shift = bulk(eps)
    # the interior must reproduce the separate bulk calculation
    alternation = ins[12] - (ins[11] + ins[13]) / 2
    assert abs(alternation - (du if first == 'c' else -du)) < 0.005
    barrier = np.mean(smooth(ins)[10:13]) + shift
    if not respond:
        return barrier, None, None
    q = 0.001 * eps
    u1, _ = solve_cell(planes, eps, q, u0)
    s, x0 = line(smooth((u1 - u0)[N_METAL:]), 4, 8)
    return barrier, x0 / s, q / 2 * VOLT / (s * STEP)


def study(name, eps, tol_barrier, tol_field, tol_delta):
    phi_a, d_a, eps_tot = single_contact('c', eps)
    phi_b, d_b, eps_tot_b = single_contact('a', eps)
    assert abs(eps_tot / eps_tot_b - 1) < 0.03
    for phi in (phi_a, phi_b):
        assert 0.4 < phi < GAP - 0.4
    runs = [asymmetric(c, eps) for c in (8, 12, 16)]
    print(f"[{name}] background permittivity {eps:.0f}, total {eps_tot:.2f}")
    print(f" symmetric cells: Phi_A {phi_a:.3f} eV, Phi_B {phi_b:.3f} eV")
    print(f" charged sheet: delta_A {d_a:.3f} nm, delta_B {d_b:.3f} nm")
    for r in runs:
        predicted = (phi_b - phi_a) / (r['L'] + d_a + d_b)
        print(f" L {r['L']:.2f} nm: field {10*r['s']:.3f} MV/cm, predicted "
              f"{10*predicted:.3f}, rigid {10*(phi_b-phi_a)/r['L']:.3f} MV/cm")
        print(f"   extrapolated edges X_A {r['XA']:.3f} eV, X_B {r['XB']:.3f} eV")
        assert abs(r['s'] / predicted - 1) < tol_field
    r1, r2, r3 = runs
    ds = r1['s'] - r2['s']
    fit_da = (r1['XA'] - r2['XA']) / ds
    fit_db = -(r1['XB'] - r2['XB']) / ds
    rec_a = r1['XA'] - r1['s'] * fit_da
    rec_b = r1['XB'] + r1['s'] * fit_db
    s3 = (rec_b - rec_a) / (r3['L'] + fit_da + fit_db)
    print(f" two thicknesses: delta_A {fit_da:.3f} nm, delta_B {fit_db:.3f} nm")
    print(f" recovered: Phi_A {rec_a:.3f} eV, Phi_B {rec_b:.3f} eV")
    print(f" third thickness from first two: {10*s3:.3f} MV/cm")
    # remaining error is of second and higher order in the field, larger for soft lattices
    for rec, phi, raw in ((rec_a, phi_a, r1['XA']), (rec_b, phi_b, r1['XB'])):
        assert abs(rec - phi) < tol_barrier
        assert abs(raw - phi) > 3 * abs(rec - phi)
    assert abs(fit_da / d_a - 1) < tol_delta
    assert abs(fit_db / d_b - 1) < tol_delta
    assert abs(s3 / r3['s'] - 1) < 0.03
    return phi_a, phi_b, eps_tot, runs


print(f"lattice constant {LATTICE} nm, plane spacing {STEP} nm, gap {GAP} eV")
print(f"hopping: insulator {T_INS}, metal {T_METAL}, contact {T_CONTACT} eV")
print(f"bare cation level {E_CATION} eV, metal half-width in plane {HALF_WIDTH} eV")
print(f"metal planes {N_METAL}, smearing {KT} eV, contact permittivity {EPS_CONTACT}")
pa, pb, eps_frozen, frozen = study("frozen ions", 4.0, 0.02, 0.03, 0.12)
sa, sb, eps_soft, soft = study("soft lattice", 30.0, 0.04, 0.06, 0.25)

# the metal interior stays at the bulk metal potential, which is zero here
metal_u = np.mean(smooth(frozen[0]['u'][:N_METAL])[3:7])
print(f"mean potential energy in metal interior {1000*metal_u:.2f} meV")
assert abs(metal_u) < 0.03

# rough room-temperature permittivity of SrTiO3
va = single_contact('c', 300.0, respond=False)[0]
vb = single_contact('a', 300.0, respond=False)[0]
very = asymmetric(16, 300.0)
print(f"[background 300] Phi_A {va:.3f} eV, Phi_B {vb:.3f} eV (symmetric cells)")
print(f" L {very['L']:.2f} nm: X_A {very['XA']:.3f} eV, X_B {very['XB']:.3f} eV")
shares = [frozen[2]['s'] * frozen[2]['L'] / (pb - pa),
          soft[2]['s'] * soft[2]['L'] / (sb - sa),
          very['s'] * very['L'] / (vb - va)]
print("share of barrier difference seen at L = %.2f nm:" % very['L'])
print(" frozen %.3f, soft %.3f, background 300 %.3f" % tuple(shares))
assert 1 > shares[0] > shares[1] > shares[2] > 0

# sizes of effects left out, for the thinnest frozen-ion slab
thin = frozen[0]
ldos = thin['ldos']
penetration = ldos[N_METAL + SKIP] / np.mean(ldos[:N_METAL])
print(f"gap-state density at first fitted plane / metal: {penetration:.1e}")
assert penetration < 0.01
T_USE = 300.0
kt_use = k_B * T_USE / e
lowest = min(pa, pb, GAP - pa, GAP - pb)
n_band = 2 * (m_e * k_B * T_USE / (2 * np.pi * hbar ** 2)) ** 1.5
carriers = n_band * np.exp(-lowest / kt_use)
debye = np.sqrt(epsilon_0 * eps_frozen * k_B * T_USE / (e ** 2 * carriers))
print(f"smallest electron or hole barrier {lowest:.3f} eV")
print(f"carriers at {T_USE:.0f} K (free-electron mass) {carriers*1e-6:.1e} cm^-3")
print(f"their screening length {debye*1e9:.1e} nm")
assert debye * 1e9 > 100 * thin['L']
field = abs(thin['s']) * 1e9
image = np.sqrt(e * field / (4 * np.pi * epsilon_0 * eps_frozen))
print(f"image-force lowering at {field*1e-8:.3f} MV/cm: {image:.3f} eV")
print(f"interband tunnelling distance gap/(eF) {GAP/abs(thin['s']):.1f} nm")
assert GAP / abs(thin['s']) > thin['L']
print("tests ok")
```

Running it gives:

```
lattice constant 0.39 nm, plane spacing 0.195 nm, gap 3.2 eV
hopping: insulator 0.8, metal 1.5, contact 0.7 eV
bare cation level 1.2 eV, metal half-width in plane 3.0 eV
metal planes 12, smearing 0.06 eV, contact permittivity 2.0
[frozen ions] background permittivity 4, total 5.20
 symmetric cells: Phi_A 1.816 eV, Phi_B 1.170 eV
 charged sheet: delta_A 0.271 nm, delta_B 0.290 nm
 L 3.12 nm: field -1.755 MV/cm, predicted -1.754, rigid -2.069 MV/cm
   extrapolated edges X_A 1.768 eV, X_B 1.221 eV
 L 4.68 nm: field -1.232 MV/cm, predicted -1.232, rigid -1.379 MV/cm
   extrapolated edges X_A 1.782 eV, X_B 1.206 eV
 L 6.24 nm: field -0.949 MV/cm, predicted -0.949, rigid -1.034 MV/cm
   extrapolated edges X_A 1.790 eV, X_B 1.198 eV
 two thicknesses: delta_A 0.265 nm, delta_B 0.289 nm
 recovered: Phi_A 1.815 eV, Phi_B 1.170 eV
 third thickness from first two: -0.949 MV/cm
[soft lattice] background permittivity 30, total 31.20
 symmetric cells: Phi_A 1.861 eV, Phi_B 0.820 eV
 charged sheet: delta_A 2.320 nm, delta_B 2.492 nm
 L 3.12 nm: field -1.347 MV/cm, predicted -1.312, rigid -3.336 MV/cm
   extrapolated edges X_A 1.572 eV, X_B 1.152 eV
 L 4.68 nm: field -1.116 MV/cm, predicted -1.097, rigid -2.224 MV/cm
   extrapolated edges X_A 1.619 eV, X_B 1.097 eV
 L 6.24 nm: field -0.954 MV/cm, predicted -0.942, rigid -1.668 MV/cm
   extrapolated edges X_A 1.653 eV, X_B 1.057 eV
 two thicknesses: delta_A 2.021 nm, delta_B 2.404 nm
 recovered: Phi_A 1.845 eV, Phi_B 0.828 eV
 third thickness from first two: -0.953 MV/cm
mean potential energy in metal interior 0.02 meV
[background 300] Phi_A 1.869 eV, Phi_B 0.767 eV (symmetric cells)
 L 6.24 nm: X_A 1.423 eV, X_B 1.291 eV
share of barrier difference seen at L = 6.24 nm:
 frozen 0.917, soft 0.572, background 300 0.120
gap-state density at first fitted plane / metal: 2.1e-05
smallest electron or hole barrier 1.170 eV
carriers at 300 K (free-electron mass) 5.6e-01 cm^-3
their screening length 3.7e+09 nm
image-force lowering at 1.755 MV/cm: 0.221 eV
interband tunnelling distance gap/(eF) 18.2 nm
tests ok
```
